**Zero-shear depth of a substrate crack under a tensile film**

For a film of thickness h and tension σ on a half-space of equal elastic constants, K_II vanishes at crack depth H = 3.862 h below the film's top face, where K_I = 0.5855 σ√h. The angle α = 37.92° divides the ligament's end force P and moment M between the opening factor K_I and the shear factor K_II. The program asserts that the Fourier kernel agrees with a direct elastic boundary-value solution; the largest difference is 8.9e-16. It also solves a long finite crack with distributed dislocations under two loadings, which give α = 37.923° and 37.921°. That solution puts the zero of K_II at h/H = 0.2558, against 0.2589 from the formula, within the tolerance of 0.006 set for the finite crack length. Further assertions cover the energy release rate, found by projecting the film stress, and the first kink, which points towards the zero-shear depth from both sides. The worked example takes rough values for plated gold on GaAs and estimates the effects of yielding, wafer bow, the directional substrate modulus and cleavage facets that contain the crack front. Its K_I and critical thicknesses use the isotropic relation between K_I and the energy release rate; for a [100] crack in cubic GaAs, the same energy release rate means a K_I about 10% higher, and the critical thicknesses are smaller. The depths for the [100] and [110] moduli keep α fixed, though elastic mismatch and cubic anisotropy both change it, so they do not settle whether the [100] depth lies above or below that for equal constants.

## Check in Python

```python
# Result under test: a film (thickness h, misfit tension sigma) on a half-space
# of equal elastic constants drives a long crack parallel to the surface.
# K_II vanishes when the crack lies at depth H below the film's top face, with
#   h/H = 1 - cot(alpha)/sqrt(3),
#   alpha = (1/pi) * integral_0^inf Lambda(k)/sqrt(1+k^2) dk.
# P: compressive end load on the ligament; M: opening moment about its middle.
# Tractions are ordered (normal, shear), jumps (opening, sliding).
# Dimensionless tests use H = 1 and plane-strain modulus E' = 4.
import numpy as np
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq


def log_eigenvalue_ratio(k):
    """Lambda = half the log of the ratio of the two kernel eigenvalues, k > 0."""
    e = np.exp(-2*k)
    larger = -np.expm1(-2*k) - 2*k*k*e + 2*k*e*np.sqrt(1 + k*k)
    # the series avoids cancellation in sinh(k) - k
    diff = k**3/6*(1 + k*k/20) if k < 1e-2 else np.sinh(k) - k
    det = 4*e*diff*(np.sinh(k) + k)
    return np.log(larger) - 0.5*np.log(det)


def theta(k):
    return log_eigenvalue_ratio(k)/np.sqrt(1 + k*k)


integral = quad(theta, 0, 1, limit=200)[0] + quad(theta, 1, 15, limit=200)[0]
alpha = integral/np.pi
x_star = 1 - 1/(np.tan(alpha)*np.sqrt(3))
depth_ratio = 1/x_star


# ---- Test: Fourier kernel against a direct elastic boundary-value solution
def kernel(k):
    q = abs(k)
    e = np.exp(-2*q)
    J = np.array([[-1, 1j*k], [-1j*k, 1]])
    return (1 - e*(1 + 2*q*q))*np.eye(2) + 2*q*e*J, J


def tractions_from_elasticity(k, jump, nu=0.3, E=4.0):
    """Airy function y^p exp(s y) exp(i k x) in the strip and the half-space."""
    def column(s, p, y):
        def g(n):
            poly = s**n if p == 0 else s**n*y + n*s**(n - 1)
            return poly*np.exp(s*y)
        shear = -1j*k*g(1)
        u = (g(2) + nu*k*k*g(0))/(1j*k*E)
        du_dy = (g(3) + nu*k*k*g(1))/(1j*k*E)
        v = (2*(1 + nu)*shear/E - du_dy)/(1j*k)
        return np.array([-k*k*g(0), shear, v, u])
    q = float(abs(k))
    strip = [(q, 0), (-q, 0), (q, 1), (-q, 1)]
    lower = [(q, 0), (q, 1)]
    A = np.zeros((6, 6), complex)
    for j, (s, p) in enumerate(strip):
        A[:2, j] = column(s, p, 1.0)[:2]
        A[2:, j] = column(s, p, 0.0)
    for j, (s, p) in enumerate(lower):
        A[2:, 4 + j] = -column(s, p, 0.0)
    coeff = np.linalg.solve(A, np.array([0, 0, 0, 0, jump[0], jump[1]], complex))
    return sum(coeff[4 + j]*column(s, p, 0.0)[:2]
               for j, (s, p) in enumerate(lower))


kernel_error = 0.0
for k in (-1.7, -0.4, 0.3, 0.9, 2.5):
    Kmat, J = kernel(k)
    for jump in (np.array([1.0, 0.0]), np.array([0.0, 1.0])):
        direct = tractions_from_elasticity(k, jump)
        kernel_error = max(kernel_error,
                           np.max(np.abs(direct + abs(k)*Kmat @ jump)))
    exponential = np.sqrt(np.linalg.det(Kmat))*expm(theta(abs(k))*J)
    assert np.allclose(exponential, Kmat, atol=1e-9)
assert kernel_error < 1e-9
assert abs(theta(1e-4) - np.log(np.sqrt(12)/1e-4)) < 1e-3


# ---- Test: long finite crack solved with distributed dislocations
def long_crack(half=150.0, n=1000):
    """Columns: 0 = imposed slip, 1 = self-balanced pressure at mid-crack."""
    phi = (np.arange(1, n + 1) - 0.5)*np.pi/n
    s = np.cos(phi)
    sc = np.cos(np.arange(1, n)*np.pi/n)
    x = half*(sc[:, None] - s[None, :])
    z = 1/(2 - 1j*x)
    nn = -(1/x - (z + 2*z**2 + 4*z**3).imag)/np.pi
    ns = -(4*z**3).real/np.pi
    ss = -(1/x - (z - 2*z**2 + 4*z**3).imag)/np.pi
    w = np.pi*half/n
    A = np.zeros((2*n, 2*n))
    A[:n-1, :n], A[:n-1, n:] = w*nn, w*ns
    A[n-1:2*n-2, :n], A[n-1:2*n-2, n:] = -w*ns, w*ss
    A[2*n-2, :n] = w
    A[2*n-1, n:] = w
    rhs = np.zeros((2*n, 2))
    rhs[2*n-1, 0] = -half
    r = sc*10.0
    rhs[:n-1, 1] = (1 - r**2)*np.exp(-r**2/2)
    g = np.linalg.solve(A, rhs)
    gn, gs = g[:n], g[n:]
    to_tip = np.sin((n - 0.5)*phi)/np.sin(phi/2)/n
    K = -np.sqrt(np.pi*half)*np.array([to_tip @ gn, to_tip @ gs])
    # Section loads in the unloaded stretch between mid-crack and tip.
    # The two offsets from the nodes cancel the leading quadrature errors
    # of the kernels ln|x| and x ln|x| respectively.
    m = round(0.23*n)
    x = half*(np.cos((m + 1/3)*np.pi/n) - s)
    z = 1/(2 - 1j*x)
    P = -w/np.pi*((2*(z**2).imag) @ gn
                  + (0.5*np.log(1 + 4/x**2) + (2*z - 2*z**2).real) @ gs)
    x = half*(np.cos(m*np.pi/n) - s)
    z = 1/(2 - 1j*x)
    Q = -w/np.pi*((0.5*x*np.log(1 + 4/x**2) - 2*z.imag) @ gn
                  + (2*z.real) @ gs)
    return K, np.array([P, Q - P/2])


K_num, load_num = long_crack()
alpha_num, energy_ratio = [], []
for case in range(2):
    P, M = load_num[:, case]
    tip = K_num[0, case] + 1j*K_num[1, case]
    beam = np.sqrt(6)*M + 1j*P/np.sqrt(2)
    alpha_num.append(np.angle(beam/tip))
    energy_ratio.append(abs(tip)**2/abs(beam)**2)
# Finite crack length leaves errors of order (ligament)/(crack length).
assert max(abs(a - alpha) for a in alpha_num) < 5e-3
assert max(abs(r - 1) for r in energy_ratio) < 2e-2


def numerical_shear_factor(x):
    """K_II for the film loads, by superposing the two numerical solutions."""
    weights = np.linalg.solve(load_num, np.array([1.0, (1 - x)/2]))
    return K_num[1] @ weights


x_num = brentq(numerical_shear_factor, 0.05, 0.9)
assert abs(x_num - x_star) < 6e-3


# ---- Film loading: intensity factors in units of sigma*sqrt(h), x = h/H
def film_factors(x):
    p = np.sqrt(x/2)
    m = np.sqrt(1.5*x)*(1 - x)
    return (m*np.cos(alpha) + p*np.sin(alpha),
            p*np.cos(alpha) - m*np.sin(alpha))


def energy_by_projection(x, n=20000):
    """Energy freed when the ligament stretches and bends without restraint."""
    y = (np.arange(n) + 0.5)/n
    stress = (y > 1 - x).astype(float)
    basis = np.column_stack([np.ones(n), y])
    fit = basis @ np.linalg.lstsq(basis, stress, rcond=None)[0]
    return 0.5*np.mean(fit**2)/x


for x in (0.2, 0.3, 0.6, 0.9):
    assert abs(energy_by_projection(x) - sum(f*f for f in film_factors(x))) < 1e-3
energies = [energy_by_projection(x) for x in np.linspace(0.1, 1.0, 19)]
assert np.all(np.diff(energies) > -1e-4)
c_I = film_factors(x_star)[0]
assert abs(c_I**2 - energy_by_projection(x_star)) < 1e-3


# ---- First kink: direction without shear in the rotated near-tip stress
def kink_angle(KI, KII):
    def shear(t):
        s, c = np.sin(t/2), np.cos(t/2)
        s3, c3 = np.sin(1.5*t), np.cos(1.5*t)
        xx = KI*c*(1 - s*s3) - KII*s*(2 + c*c3)
        yy = KI*c*(1 + s*s3) + KII*s*c*c3
        xy = KI*s*c*c3 + KII*c*(1 - s*s3)
        return (yy - xx)*np.sin(t)*np.cos(t) + xy*np.cos(2*t)
    return brentq(shear, -0.6, 0.6)


shallow = film_factors(x_star/0.9)
deep = film_factors(x_star/1.1)
kink_shallow, kink_deep = kink_angle(*shallow), kink_angle(*deep)
assert kink_shallow < 0 < kink_deep
for angle, (KI, KII) in ((kink_shallow, shallow), (kink_deep, deep)):
    assert abs(angle/(-2*KII/KI) - 1) < 0.02

# ---- Worked example: plated gold on GaAs, rough typical inputs
h_um, sigma, K_c, wafer_um = 8.0, 300.0, 0.45, 625.0   # um, MPa, MPa m^0.5, um
E_gold, nu_gold = 79.0, 0.42                           # GPa, -
C11, C12, C44 = 119.0, 54.0, 59.0                      # GaAs, GPa
expansion_gap = 8.5e-6                                 # 1/K
soft_flow = 200.0                                      # MPa
Ep_gold = E_gold/(1 - nu_gold**2)
Ep_100 = C11 - C12**2/C11
Ep_110 = (C11 + C12 + 2*C44)/2 - C12**2/C11
H_um = depth_ratio*h_um
K_I = c_I*sigma*np.sqrt(h_um*1e-6)
G = (K_I*1e6)**2/(Ep_100*1e9)
G_interface = 0.5*(sigma*1e6)**2*h_um*1e-6/(Ep_100*1e9)
h_crit = (K_c/(c_I*sigma))**2*1e6
h_crit_soft = (K_c/(c_I*soft_flow))**2*1e6
cooling = sigma/(E_gold*1e3/(1 - nu_gold)*expansion_gap)
omega = np.pi/2 - alpha


def depth_finite_wafer(h, W):
    """Estimate for a wafer free to bow, with alpha kept at its thick limit."""
    total = W + h
    film_arm = (total - h)/2

    def shear(H):
        b = total - H
        P = h - H*(h/total + 12*h*film_arm*(total - H)/2/total**3)
        M = h*(H - h)/2 - h*film_arm*H**3/total**3
        a = 1/H + 1/b + 3*(H + b)**2/b**3
        c = 12/H**3 + 12/b**3
        gamma = np.arcsin(6*(H + b)/b**3/np.sqrt(a*c))
        return np.sqrt(a)*P*np.sin(omega) - np.sqrt(c)*M*np.cos(omega + gamma)
    return brentq(shear, 1.02*h, 8*h)


def depth_modulus_ratio(h, ratio):
    """Estimate with modulus ratio in the section stiffness only, alpha fixed."""
    def shear(H):
        d = H - h
        area = ratio*h + d
        yc = (ratio*h*(d + h/2) + d*d/2)/area
        arm = d + h/2 - yc
        inertia = ratio*(h**3/12 + h*arm**2) + d**3/12 + d*(d/2 - yc)**2
        return np.sin(omega)/np.sqrt(area) - arm/np.sqrt(inertia)*np.cos(omega)
    return brentq(shear, 1.001*h, 30*h)


assert abs(depth_finite_wafer(1.0, 1e5) - depth_ratio) < 2e-3
assert abs(depth_modulus_ratio(1.0, 1.0) - depth_ratio) < 1e-8
H_wafer = depth_finite_wafer(h_um, wafer_um)
H_mod_100 = depth_modulus_ratio(h_um, Ep_gold/Ep_100)
H_mod_110 = depth_modulus_ratio(h_um, Ep_gold/Ep_110)
half_tilt = np.radians(45)/2
facet_share = np.cos(half_tilt)**6 + (np.sin(half_tilt)*np.cos(half_tilt)**2)**2

deg = np.degrees
print(f"Integral of theta over k: {integral:.5f}")
print(f"Angle alpha: {alpha:.5f} rad = {deg(alpha):.3f} deg")
print(f"Complement 90 deg - alpha: {deg(omega):.3f} deg")
print(f"Largest kernel error against elasticity: {kernel_error:.1e}")
print(f"alpha, dislocations, slip load: {deg(alpha_num[0]):.3f} deg")
print(f"alpha, dislocations, pressure load: {deg(alpha_num[1]):.3f} deg")
print(f"Tip/beam energy ratio, slip load: {energy_ratio[0]:.4f}")
print(f"Tip/beam energy ratio, pressure load: {energy_ratio[1]:.4f}")
print(f"h/H at K_II=0, formula: {x_star:.4f}")
print(f"h/H at K_II=0, dislocations: {x_num:.4f}")
print(f"H/h at K_II=0: {depth_ratio:.3f}")
print(f"Crack depth below interface / h: {depth_ratio-1:.3f}")
print(f"K_I/(sigma sqrt h) at that depth: {c_I:.4f}")
print(f"E'G/(sigma^2 h) at that depth: {c_I**2:.4f}")
print(f"E'G/(sigma^2 h) at interface: {energy_by_projection(1.0):.4f}")
print(f"K_II/K_I at 0.9 of the depth H: {shallow[1]/shallow[0]:.4f}")
print(f"K_II/K_I at 1.1 of the depth H: {deep[1]/deep[0]:.4f}")
print(f"First kink at 0.9 H (minus = down): {deg(kink_shallow):.2f} deg")
print(f"First kink at 1.1 H (plus = up): {deg(kink_deep):.2f} deg")
print(f"Film thickness (input): {h_um:.1f} um")
print(f"Film tension (input): {sigma:.0f} MPa")
print(f"GaAs toughness (rough input): {K_c:.2f} MPa m^0.5")
print(f"Wafer thickness (input): {wafer_um:.0f} um")
print(f"Gold E and nu (rough inputs): {E_gold:.0f} GPa, {nu_gold:.2f}")
print(f"GaAs C11, C12, C44 (rough): {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"Expansion mismatch (rough input): {expansion_gap*1e6:.1f} ppm/K")
print(f"Cooling that gives the tension: {cooling:.0f} K")
print(f"Crack depth below film top: {H_um:.1f} um")
print(f"Crack depth below interface: {H_um-h_um:.1f} um")
print(f"K_I at that depth (isotropic): {K_I:.3f} MPa m^0.5")
print(f"Energy release rate there: {G:.2f} J/m^2")
print(f"Energy release rate at interface: {G_interface:.2f} J/m^2")
print(f"Critical film thickness (isotropic): {h_crit:.2f} um")
print(f"Soft gold flow stress (rough input): {soft_flow:.0f} MPa")
print(f"Critical thickness at flow stress (isotropic): {h_crit_soft:.1f} um")
print(f"Depth below top, bowing wafer (est.): {H_wafer:.1f} um")
print(f"Plane-strain modulus, gold: {Ep_gold:.1f} GPa")
print(f"Plane-strain modulus, GaAs [100]: {Ep_100:.1f} GPa")
print(f"Plane-strain modulus, GaAs [110]: {Ep_110:.1f} GPa")
print(f"Depth below top, [100] modulus (est.): {H_mod_100:.1f} um")
print(f"Depth below top, [110] modulus (est.): {H_mod_110:.1f} um")
print(f"Energy share on a 45 deg facet (est.): {facet_share:.3f}")
print("all assertions hold")
```

It prints:

```
Integral of theta over k: 2.07930
Angle alpha: 0.66186 rad = 37.922 deg
Complement 90 deg - alpha: 52.078 deg
Largest kernel error against elasticity: 8.9e-16
alpha, dislocations, slip load: 37.923 deg
alpha, dislocations, pressure load: 37.921 deg
Tip/beam energy ratio, slip load: 1.0041
Tip/beam energy ratio, pressure load: 0.9956
h/H at K_II=0, formula: 0.2589
h/H at K_II=0, dislocations: 0.2558
H/h at K_II=0: 3.862
Crack depth below interface / h: 2.862
K_I/(sigma sqrt h) at that depth: 0.5855
E'G/(sigma^2 h) at that depth: 0.3428
E'G/(sigma^2 h) at interface: 0.5000
K_II/K_I at 0.9 of the depth H: 0.0193
K_II/K_I at 1.1 of the depth H: -0.0151
First kink at 0.9 H (minus = down): -2.21 deg
First kink at 1.1 H (plus = up): 1.73 deg
Film thickness (input): 8.0 um
Film tension (input): 300 MPa
GaAs toughness (rough input): 0.45 MPa m^0.5
Wafer thickness (input): 625 um
Gold E and nu (rough inputs): 79 GPa, 0.42
GaAs C11, C12, C44 (rough): 119, 54, 59 GPa
Expansion mismatch (rough input): 8.5 ppm/K
Cooling that gives the tension: 259 K
Crack depth below film top: 30.9 um
Crack depth below interface: 22.9 um
K_I at that depth (isotropic): 0.497 MPa m^0.5
Energy release rate there: 2.61 J/m^2
Energy release rate at interface: 3.81 J/m^2
Critical film thickness (isotropic): 6.56 um
Soft gold flow stress (rough input): 200 MPa
Critical thickness at flow stress (isotropic): 14.8 um
Depth below top, bowing wafer (est.): 25.4 um
Plane-strain modulus, gold: 95.9 GPa
Plane-strain modulus, GaAs [100]: 94.5 GPa
Plane-strain modulus, GaAs [110]: 121.0 GPa
Depth below top, [100] modulus (est.): 31.4 um
Depth below top, [110] modulus (est.): 24.8 um
Energy share on a 45 deg facet (est.): 0.729
all assertions hold
```
